# Fermi-Dirac occupations from free-energy minimization with density-dependent interactions: test program

```python
# Result under test: minimizing A = E - T S over occupations f and orthonormal
# orbitals u at fixed N gives f = 1/(exp((eps-mu)/(kB T))+1), where
# dE/df = g w eps (Janak) and the multiplier is mu = dA/dN.
# Per cell: S = kB g sum w s(f), s = -f ln f-(1-f)ln(1-f), N = g sum w f,
# g = 2 (spin), w = k weights. Model: two-site chain, hopping t, site energies
# -D,+D, E = g sum w f <u|h0|u> + (U/4)(nA^2+nB^2), H = h0 + diag(U n/2).
# Arrays: f[k,band], u[k,site,band]. Energies in eV.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.optimize import brentq, minimize
from scipy.special import xlogy, expit

kB = C.k / C.e
t, D, U, g, N0, T0 = 1.0, 0.5, 2.0, 2, 1.5, 3000.0
rng = np.random.default_rng(1)
KA = np.pi * np.arange(4) / 3
W = np.array([1, 2, 2, 1]) / 6

def make_h0(ka):
    h = np.zeros((len(ka), 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = -D, D
    h[:, 0, 1] = -t * (1 + np.exp(-1j * ka))
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h
H0 = make_h0(KA)
s = lambda f: -(xlogy(f, f) + xlogy(1 - f, 1 - f))
count = lambda f, w=W: g * np.sum(w[:, None] * f)
dens = lambda f, u, w=W: g * np.einsum('k,kn,kan->a', w, f, abs(u)**2)
mat = lambda u, h: np.einsum('kan,kab,kbm->knm', u.conj(), h, u)
ham = lambda n, h0=H0: h0 + np.diag(U * n / 2)
def energy(f, u, w=W, h0=H0):
    d = np.einsum('kan,kab,kbn->kn', u.conj(), h0, u).real
    return count(f * d, w) + U / 4 * np.sum(dens(f, u, w)**2)
entropy = lambda f, w=W: kB * count(s(f), w)
free = lambda f, u, T, w=W, h0=H0: energy(f, u, w, h0) - T * entropy(f, w)
def orbitals(th, ph):
    u = np.empty((len(th), 2, 2), complex)
    u[:, 0, 0] = u[:, 1, 1] = np.cos(th)
    u[:, 1, 0] = np.exp(1j * ph) * np.sin(th)
    u[:, 0, 1] = -np.exp(-1j * ph) * np.sin(th)
    return u

def relax(f):  # self-consistent orbitals at prescribed occupations
    N = count(f)
    sol = lambda a: np.linalg.eigh(ham(np.array([a, N - a])))
    return sol(brentq(lambda a: dens(f, sol(a)[1])[0] - a, 0, N, xtol=1e-15))

def scf(N, T, w=W, h0=H0):  # self-consistent Fermi-Dirac solution
    def sol(a):
        e, u = np.linalg.eigh(ham(np.array([a, N - a]), h0))
        m = brentq(lambda x: count(expit((x - e) / (kB * T)), w) - N, -20, 20, xtol=1e-15)
        return expit((m - e) / (kB * T)), u, e, m
    def res(a):
        f, u, _, _ = sol(a)
        return dens(f, u, w)[0] - a
    return sol(brentq(res, 0, N, xtol=1e-15))

# entropy against explicit sums over the configurations of three orbitals
conf = np.array(list(itertools.product([0, 1], repeat=3)))
for _ in range(200):
    p = rng.dirichlet(np.ones(8))
    fm = p @ conf
    q = np.prod(np.where(conf == 1, fm, 1 - fm), axis=1)
    assert abs(-np.sum(q * np.log(q)) - s(fm).sum()) < 1e-12
    assert -np.sum(xlogy(p, p)) < s(fm).sum()
# symbolic derivatives of s and root of the one-level condition
y = sp.symbols('y', positive=True)
sy = -y * sp.log(y) - (1 - y) * sp.log(1 - y)
d1, d2 = sp.lambdify(y, sp.diff(sy, y)), sp.lambdify(y, sp.diff(sy, y, 2))
for v in (0.01, 0.3, 0.9):
    assert abs(d1(v) - np.log((1 - v) / v)) < 1e-12
    assert abs(d2(v) + 1 / (v * (1 - v))) < 1e-9
for x in (-4.0, 0.3, 6.0):
    r = brentq(lambda v: x - d1(v), 1e-9, 1 - 1e-9, xtol=1e-15)
    assert abs(r - 1 / (np.exp(x) + 1)) < 1e-12

# frozen-orbital, rotation and Janak derivatives at arbitrary occupations
fa = np.array([[.9, .1], [.8, .3], [.6, .2], [.5, .15]])
ur = orbitals(rng.uniform(.2, 1.3, 4), rng.uniform(0, 6, 4))
Hr = mat(ur, ham(dens(fa, ur)))
ea, ua = relax(fa)
h = 1e-4
def unit(k, n):
    d = np.zeros((4, 2)); d[k, n] = 1
    return d
def janak_fd(f, k, n):
    a, b = f + h * unit(k, n), f - h * unit(k, n)
    (e1, u1), (e2, u2) = relax(a), relax(b)
    return ((energy(a, u1) - energy(b, u2)) / (2 * h),
            (count(a * e1) - count(b * e2)) / (2 * h))
def rotate(u, k, eta):
    v = u.copy()
    v[k] = u[k] @ np.array([[np.cos(eta), -np.sin(eta)], [np.sin(eta), np.cos(eta)]])
    return v
jerr = 0
for k in range(4):
    fd = (energy(fa, rotate(ur, k, h)) - energy(fa, rotate(ur, k, -h))) / (2 * h)
    assert abs(fd - 2 * g * W[k] * (fa[k, 0] - fa[k, 1]) * Hr[k, 0, 1].real) < 1e-7
    for n in range(2):
        fd = (energy(fa + h * unit(k, n), ur) - energy(fa - h * unit(k, n), ur)) / (2 * h)
        assert abs(fd - g * W[k] * Hr[k, n, n].real) < 1e-8
        jerr = max(jerr, abs(janak_fd(fa, k, n)[0] / (g * W[k]) - ea[k, n]))
assert jerr < 1e-6
assert np.max(abs(abs(relax(fa - 0.1 * unit(2, 0))[1]) - abs(ua))) > 1e-3  # orbitals respond

# worked example
kT = kB * T0
f, u, eps, mu = scf(N0, T0)
n = dens(f, u)
E, S, A = energy(f, u), entropy(f), free(f, u, T0)
EU, band = U / 4 * np.sum(n**2), count(f * eps)
assert abs(E - (band - EU)) < 1e-11
Om = -kT * count(np.log1p(np.exp((mu - eps) / kT))) - EU
assert abs(A - mu * N0 - Om) < 1e-11
jE, jband = janak_fd(f, 2, 0)
assert abs(jE - g * W[2] * eps[2, 0]) < 1e-6 and abs(jband - jE) > 0.1
w6, h6 = np.ones(6) / 6, make_h0(np.pi * np.arange(-2, 4) / 3)
f6, u6, _, mu6 = scf(N0, T0, w6, h6)
assert abs(mu6 - mu) < 1e-10 and abs(free(f6, u6, T0, w6, h6) - A) < 1e-10

# brute-force constrained minimization; f = sin^2(alpha) only enforces 0<=f<=1
unpack = lambda x: (np.sin(x[:8].reshape(4, 2))**2, orbitals(x[8:12], x[12:]))
def augmented(x, lam, rho):
    fx, ux = unpack(x)
    c = count(fx) - N0
    return free(fx, ux, T0) - lam * c + rho / 2 * c * c
def grad(x, lam, rho):
    return np.array([(augmented(x + d, lam, rho) - augmented(x - d, lam, rho)) / 2e-5
                     for d in 1e-5 * np.eye(16)])
x = np.concatenate([rng.uniform(.3, 1.2, 12), rng.uniform(0, 6, 4)])
lam, rho = 0.0, 20.0
for _ in range(10):
    x = minimize(augmented, x, args=(lam, rho), jac=grad, method='BFGS',
                 options={'gtol': 1e-8}).x
    lam -= rho * (count(unpack(x)[0]) - N0)
fb, ub = unpack(x)
Hb = mat(ub, ham(dens(fb, ub)))
Ab = free(fb, ub, T0)
ferr = np.max(abs(-np.sort(-fb, axis=1) - f))
off = np.max(abs(Hb[:, 0, 1]))
# a minimizer locates arguments to about sqrt(machine epsilon), hence 1e-5
assert abs(count(fb) - N0) < 1e-6 and abs(Ab - A) < 1e-6
assert ferr < 1e-5 and abs(lam - mu) < 1e-5 and off < 1e-5
# the logarithm amplifies argument errors for occupations near 1e-5
assert np.max(abs(np.einsum('knn->kn', Hb).real - lam - kT * np.log((1 - fb) / fb))) < 1e-3

# meaning of mu and S
p_, m_ = scf(N0 + h, T0), scf(N0 - h, T0)
dAdN = (free(p_[0], p_[1], T0) - free(m_[0], m_[1], T0)) / (2 * h)
dEdN = (energy(p_[0], p_[1]) - energy(m_[0], m_[1])) / (2 * h)
TdSdN = T0 * (entropy(p_[0]) - entropy(m_[0])) / (2 * h)
assert abs(dAdN - mu) < 1e-6 and abs(dEdN - mu) > 1e-2
assert abs(dEdN - mu - TdSdN) < 1e-6
p_, m_ = scf(N0, T0 + 1), scf(N0, T0 - 1)
dAdT = (free(p_[0], p_[1], T0 + 1) - free(m_[0], m_[1], T0 - 1)) / 2
assert abs(dAdT + S) < 1e-5 * S
chi = count(f * (1 - f)) / kT
fd = (count(expit((mu + h - eps) / kT)) - count(expit((mu - h - eps) / kT))) / (2 * h)
assert abs(fd - chi) < 1e-6

# inequalities behind the global minimum, on random trial states
for _ in range(300):
    ft = rng.uniform(0, 1, (4, 2))
    ut = orbitals(rng.uniform(0, 3, 4), rng.uniform(0, 6, 4))
    fbar = np.einsum('kij,kj->ki', abs(np.einsum('kai,kaj->kij', u.conj(), ut))**2, ft)
    gap = energy(ft, ut) - E - count(eps * (fbar - f))
    assert abs(gap - U / 4 * np.sum((dens(ft, ut) - n)**2)) < 1e-11
    assert entropy(fbar) >= entropy(ft)
    assert np.all((eps - mu) * fbar - kT * s(fbar) >= (eps - mu) * f - kT * s(f) - 1e-14)
    assert free(ft, ut, T0) - mu * count(ft) > A - mu * N0
# charge transfer at fixed N, frozen orbitals
dirn = 2 * unit(3, 0) - unit(2, 0)
Ap, Am = free(f + h * dirn, u, T0), free(f - h * dirn, u, T0)
curv = 0.5 * kT * count(dirn**2 / (f * (1 - f))) + U / 4 * np.sum(dens(dirn, u)**2)
assert abs(Ap - Am) / (2 * h) < 1e-6
assert abs((Ap + Am - 2 * A) / (2 * h * h) / curv - 1) < 1e-4
f2 = f + 0.05 * dirn
dE, TdS = energy(f2, u) - E, T0 * (entropy(f2) - S)
assert dE - TdS > 0
# low-temperature limit from electron counting, with equal occupations of both
# spins imposed (in the Hubbard chain a spin moment lowers A at 100 K)
TL = 100.0
fl, ul, el, ml = scf(N0, TL)
fc = (N0 / g - W[0] - W[1]) / W[2]
assert np.max(abs(fl - np.array([[1, 0], [1, 0], [fc, 0], [0, 0]]))) < 1e-9
assert abs(ml - el[2, 0] - kB * TL * np.log(fc / (1 - fc))) < 1e-9

print(f"t = {t} eV, D = {D} eV, U = {U} eV, g = {g}, N = {N0}, T = {T0} K")
print(f"kB = {kB:.6e} eV/K, kB T = {kT:.6f} eV")
for k in range(4):
    print(f"ka = {k}pi/3, w = {W[k]:.4f}, |h_AB| = {abs(H0[k,0,1]):.6f} eV")
    for b in range(2):
        print(f"  band {b+1}: eps = {eps[k,b]:.6f} eV, (eps-mu)/kT = {(eps[k,b]-mu)/kT:.4f}, "
              f"f = {f[k,b]:.6f}, s = {s(f[k,b]):.6f}")
print(f"nA = {n[0]:.6f}, nB = {n[1]:.6f} electrons")
print(f"vA = {U*n[0]/2:.6f} eV, vB = {U*n[1]/2:.6f} eV")
print(f"H_AA = {-D+U*n[0]/2:.6f} eV, H_BB = {D+U*n[1]/2:.6f} eV")
print(f"mu = {mu:.6f} eV = {mu*C.e:.5e} J")
print(f"band sum = {band:.6f} eV, E_U = {EU:.6f} eV, E = {E:.6f} eV")
print(f"S = {S/kB:.6f} kB = {S*C.e:.5e} J/K, TS = {T0*S:.6f} eV")
print(f"A = {A:.6f} eV = {A*C.e:.5e} J")
print(f"A - mu N = {Om:.6f} eV")
print(f"direct minimum: A = {Ab:.6f} eV, multiplier = {lam:.6f} eV")
print(f"direct minimum: max |f - f_FD| = {ferr:.1e}, max |H_12| = {off:.1e} eV")
print(f"ka=2pi/3 band 1: dE/df = {jE:.6f} eV, g w eps = {g*W[2]*eps[2,0]:.6f} eV")
print(f"same state: d(band sum)/df = {jband:.6f} eV")
print(f"Janak, non-thermal f, 8 states: max error = {jerr:.1e} eV")
print(f"dA/dN = {dAdN:.6f} eV, dE/dN = {dEdN:.6f} eV, T dS/dN = {TdSdN:.6f} eV")
print(f"-dA/dT = {-dAdT/kB:.6f} kB")
print(f"dN/dmu at fixed eps = {chi:.6f} 1/eV")
print(f"transfer, band 1: df(2pi/3) = {0.05*dirn[2,0]:.2f}, df(pi) = {0.05*dirn[3,0]:.2f}")
print(f"  dE = {dE:.6f} eV, T dS = {TdS:.6f} eV, dA = {dE-TdS:.6f} eV")
print(f"  quadratic estimate of dA = {curv*0.05**2:.6f} eV")
print(f"T = {TL} K: kB T = {kB*TL:.6f} eV, f(2pi/3, band 1) = {fl[2,0]:.6f}")
print(f"  eps = {el[2,0]:.6f} eV, mu = {ml:.6f} eV, mu - eps = {ml-el[2,0]:.6f} eV")
print(f"  S = {entropy(fl)/kB:.6f} kB")
print("verified")
```

Output:

```
t = 1.0 eV, D = 0.5 eV, U = 2.0 eV, g = 2, N = 1.5, T = 3000.0 K
kB = 8.617333e-05 eV/K, kB T = 0.258520 eV
ka = 0pi/3, w = 0.1667, |h_AB| = 2.000000 eV
  band 1: eps = -1.275830 eV, (eps-mu)/kT = -4.6656, f = 0.990675, s = 0.052878
  band 2: eps = 2.775830 eV, (eps-mu)/kT = 11.0069, f = 0.000017, s = 0.000199
ka = 1pi/3, w = 0.3333, |h_AB| = 1.732051 eV
  band 1: eps = -1.011814 eV, (eps-mu)/kT = -3.6444, f = 0.974528, s = 0.118631
  band 2: eps = 2.511814 eV, (eps-mu)/kT = 9.9856, f = 0.000046, s = 0.000506
ka = 2pi/3, w = 0.3333, |h_AB| = 1.000000 eV
  band 1: eps = -0.300709 eV, (eps-mu)/kT = -0.8937, f = 0.709653, s = 0.602462
  band 2: eps = 1.800709 eV, (eps-mu)/kT = 7.2349, f = 0.000720, s = 0.005933
ka = 3pi/3, w = 0.1667, |h_AB| = 0.000000 eV
  band 1: eps = 0.427527 eV, (eps-mu)/kT = 1.9232, f = 0.127500, s = 0.381607
  band 2: eps = 1.072473 eV, (eps-mu)/kT = 4.4180, f = 0.011915, s = 0.064625
nA = 0.927527, nB = 0.572473 electrons
vA = 0.927527 eV, vB = 0.572473 eV
H_AA = 0.427527 eV, H_BB = 1.072473 eV
mu = -0.069670 eV = -1.11624e-20 J
band sum = -1.197551 eV, E_U = 0.594016 eV, E = -1.791567 eV
S = 0.651458 kB = 8.99435e-24 J/K, TS = 0.168415 eV
A = -1.959982 eV = -3.14024e-19 J
A - mu N = -1.855477 eV
direct minimum: A = -1.959982 eV, multiplier = -0.069670 eV
direct minimum: max |f - f_FD| = 1.3e-08, max |H_12| = 4.1e-09 eV
ka=2pi/3 band 1: dE/df = -0.200472 eV, g w eps = -0.200472 eV
same state: d(band sum)/df = 0.324383 eV
Janak, non-thermal f, 8 states: max error = 2.7e-11 eV
dA/dN = -0.069670 eV, dE/dN = -0.212053 eV, T dS/dN = -0.142383 eV
-dA/dT = 0.651458 kB
dN/dmu at fixed eps = 0.767886 1/eV
transfer, band 1: df(2pi/3) = -0.05, df(pi) = 0.10
  dE = 0.024408 eV, T dS = 0.020013 eV, dA = 0.004395 eV
  quadratic estimate of dA = 0.005052 eV
T = 100.0 K: kB T = 0.008617 eV, f(2pi/3, band 1) = 0.750000
  eps = -0.303498 eV, mu = -0.294030 eV, mu - eps = 0.009467 eV
  S = 0.374890 kB
verified
```
